# Zero-Field Phases of BaTiO3 by Multistart Minimization in a Symmetry Wedge

A BaTiO3 crystal cooled from 150 °C, with its surface charge compensated and no load on it, starts without polarization. It then polarizes along a cube edge, later along a face diagonal, and finally along a body diagonal. Given a free energy as a function of the polarization \(\mathbf P\), the question is which of these states is stable at each temperature, which others survive as metastable states, and whether a state of lower symmetry has been overlooked.

## The energy to be minimized

The Li-Cross-Chen potential is a polynomial of eighth order in \(P_1,P_2,P_3\), the components along the cube axes. With \(x_i=P_i^2\ge 0\),

\[
\begin{aligned}
f={}&a_1\sum x_i+a_{11}\sum x_i^2+a_{12}\sum_{i<j}x_ix_j+a_{111}\sum x_i^3+a_{112}\sum_{i\ne j}x_ix_j^2+a_{123}x_1x_2x_3\\
&+a_{1111}\sum x_i^4+a_{1112}\sum_{i\neq j}x_i^3x_j+a_{1122}\sum_{i<j}x_i^2x_j^2+a_{1123}\,x_1x_2x_3\sum x_i .
\end{aligned}
\]

Only \(a_1=a_0(T-T_0)\) depends on temperature, with \(a_0=4.124\times10^5\) J m C⁻² K⁻¹ and \(T_0=115\) °C. In SI units the other coefficients are

- fourth order: \(a_{11}=-2.097\times10^8\), \(a_{12}=7.974\times10^8\);
- sixth order: \(a_{111}=1.294\times10^9\), \(a_{112}=-1.950\times10^9\), \(a_{123}=-2.500\times10^9\);
- eighth order: \(a_{1111}=3.863\times10^{10}\), \(a_{1112}=2.529\times10^{10}\), \(a_{1122}=1.637\times10^{10}\), \(a_{1123}=1.367\times10^{10}\).

The eighth-order coefficients are all positive and \(x_i\ge0\), so \(f\) rises without limit at large \(|\mathbf P|\) and a lowest minimum exists. The description is mean-field: one uniform domain, zero stress, zero internal field.

## How a single descent fails

The naive scheme picks a starting polarization, goes downhill until the gradient vanishes, and reports the result. At −90 °C, start it at \((0,0,10)\) µC/cm². It stops at a tetragonal state with \(f=-5.891\) MJ/m³. The gradient is zero there, but the smallest eigenvalue of the Hessian \(\partial^2f/\partial P_i\partial P_j\) is \(-0.322\times10^8\) J m/C². The state is a saddle.

Pushed off the saddle along a cube axis, the descent reaches an orthorhombic state with \(f=-7.212\) MJ/m³. This is a true minimum, yet still not the answer: the rhombohedral state has \(f=-7.354\) MJ/m³. The two transverse axes are equally unstable, and a push along the diagonal between them leads to the rhombohedral state instead, so the outcome depends on an arbitrary choice. So a Hessian check is needed, and so are many starts. Many starts bring a third nuisance, since each state appears in up to 48 equivalent orientations. Symmetry removes this one and also explains the trap.

## Folding into the wedge

The energy is unchanged when components change sign or are permuted. Every \(\mathbf P\) can therefore be folded into the wedge \(0\le P_1\le P_2\le P_3\) by taking absolute values and sorting them. Two points must be settled before the search is confined there.

First, a wall must not create a false stationary point. On \(P_1=0\), \(f\) is even in \(P_1\), so \(\partial f/\partial P_1=0\). On \(P_1=P_2\), exchange symmetry gives \(\partial f/\partial P_1=\partial f/\partial P_2\), so the derivative along the normal \((1,-1,0)\) vanishes; the wall \(P_2=P_3\) is alike. The walls exert no force, and a point stationary within a wall is stationary in full space.

Second, a minimum of the wedge must be a minimum of the full space. Let \(\mathbf P^*\) be a local minimum within the wedge, \(\mathbf Q\) any nearby point and \(\mathbf Q'\) its folded image. Then

\[
|\mathbf Q'-\mathbf P^*|^2=|\mathbf Q|^2+|\mathbf P^*|^2-2\,\mathbf Q'\!\cdot\mathbf P^*\le|\mathbf Q-\mathbf P^*|^2,
\]

because the scalar product with a non-negative, sorted vector is largest when the other vector is non-negative and sorted too. Hence \(\mathbf Q'\) is also near \(\mathbf P^*\), and \(f(\mathbf Q)=f(\mathbf Q')\ge f(\mathbf P^*)\).

The same symmetry sets the trap. On a wall the gradient has no normal component, so a descent started there never leaves, even if the energy falls away on both sides. An applied field would add \(-\mathbf E\cdot\mathbf P\) and destroy most of these reflections; the wedge would then have to be enlarged to match the symmetry that remains.

## The descent step and the kick

Let \(\mathbf g\) be the gradient, and \(w_k\), \(\mathbf v_k\) the eigenvalues and unit eigenvectors of the Hessian. Newton's step \(-\sum_k\mathbf v_k(\mathbf v_k\!\cdot\mathbf g)/w_k\) climbs along directions with \(w_k<0\), and so is drawn to saddles. Replace it by

\[
\mathbf s=-\sum_k \mathbf v_k\frac{\mathbf v_k\cdot\mathbf g}{\max(|w_k|,w_0)},\qquad
\mathbf g\cdot\mathbf s=-\sum_k\frac{(\mathbf v_k\cdot\mathbf g)^2}{\max(|w_k|,w_0)}<0 ,
\]

where the small floor \(w_0=10^5\) J m/C² prevents division by zero. The step now points downhill, and near a minimum it is Newton's step again. It is capped at 2 µC/cm², which makes leaps into another basin rarer but does not exclude them, and halved until the energy falls. The new point is folded, which leaves the energy as it was.

When \(\mathbf g=0\), the Hessian decides. If its lowest eigenvalue \(w\) is positive, the point is a minimum. If \(w<0\), the point is displaced by \(\delta=1\) µC/cm² along a corresponding eigenvector and the descent resumes. To leading order the energy changes by \(\tfrac12w\delta^2\). For the saddle above this is \(\tfrac12(-0.322\times10^8)(0.01)^2\approx-1.6\times10^3\) J/m³, so the descent cannot return.

The 24 starts combine \(|\mathbf P|=3,15,27,33\) µC/cm² with six directions: one close to each of the edge, face-diagonal and body-diagonal directions, and three in between. The small radius is there to catch the unpolarized state when it is metastable. All starts lie inside the wedge, off the walls. In the 480 descents of the map no kick was needed; it served only in the example started on a wall.

Results that coincide are merged and labelled by their zeros and equalities:

- C, \((0,0,0)\), 1 orientation;
- T, \((0,0,p)\), 6 orientations;
- O, \((0,p,p)\), 12 orientations;
- R, \((p,p,p)\), 8 orientations.

The monoclinic possibilities are \(M_A=(u,u,v)\) with \(u<v\), \(M_B=(v,u,u)\) with \(v<u\), and \(M_C=(0,u,v)\) with \(0<u<v\), each with 24 orientations. Three different nonzero magnitudes make a triclinic state with 48.

## A census of stationary points

Many starts can still miss a small basin. A separate count of the minima comes from writing \(f\) in the symmetric functions \(e_1=\sum x_i\), \(e_2=\sum_{i<j}x_ix_j\), \(e_3=x_1x_2x_3\). The sums needed are

\[
\begin{aligned}
\sum x_i^2&=e_1^2-2e_2, & \sum x_i^3&=e_1^3-3e_1e_2+3e_3,\\
\sum_{i\ne j}x_ix_j^2&=e_1e_2-3e_3, & \sum x_i^4&=e_1^4-4e_1^2e_2+2e_2^2+4e_1e_3,\\
\sum_{i\ne j}x_i^3x_j&=e_1^2e_2-2e_2^2-e_1e_3, & \sum_{i<j}x_i^2x_j^2&=e_2^2-2e_1e_3 .
\end{aligned}
\]

Collecting terms gives

\[
\begin{aligned}
f={}&a_1e_1+a_{11}e_1^2+Be_2+a_{111}e_1^3+De_1e_2+Ne_3\\
&+a_{1111}e_1^4+Je_1^2e_2+Ke_2^2+Le_1e_3,
\end{aligned}
\]

with, in SI units,

\[
\begin{aligned}
B&=a_{12}-2a_{11}=1.217\times10^9,\\
D&=a_{112}-3a_{111}=-5.832\times10^9,\\
N&=3a_{111}-3a_{112}+a_{123}=7.232\times10^9,\\
J&=a_{1112}-4a_{1111}=-1.292\times10^{11},\\
K&=2a_{1111}-2a_{1112}+a_{1122}=4.305\times10^{10},\\
L&=4a_{1111}-a_{1112}-2a_{1122}+a_{1123}=1.102\times10^{11}.
\end{aligned}
\]

Write \(F_n=\partial f/\partial e_n\). Then

\[
F_3=N+Le_1,\qquad F_2=B+De_1+Je_1^2+2Ke_2,
\]

\[
F_1=a_1+2a_{11}e_1+3a_{111}e_1^2+De_2+4a_{1111}e_1^3+2Je_1e_2+Le_3 .
\]

Since \(\partial e_2/\partial x_i=e_1-x_i\) and \(\partial e_3/\partial x_i=x_jx_k\), the derivative \(h_i=\partial f/\partial x_i\) obeys

\[
h_i=F_1+F_2(e_1-x_i)+F_3x_jx_k,\qquad h_i-h_j=-(x_i-x_j)(F_2+F_3x_k).
\]

Stationarity means \(2P_ih_i=0\): each component is zero or has \(h_i=0\).

**Triclinic states.** Three different nonzero \(x_i\) require \(F_2+F_3x_k=0\) for three different values of \(x_k\), hence \(F_3=0\) and \(e_1=-N/L=-0.066\) C²/m⁴. But \(e_1=|\mathbf P|^2\) cannot be negative. Temperature does not enter, so this potential has no triclinic stationary point at any temperature.

**Monoclinic states.** For \(M_C\), \(x_1=0\) and \(x_2\ne x_3\) give \(F_2=0\), and then \(h_2=0\) gives \(F_1=0\). For \(M_A\) and \(M_B\), take \(x=(u,u,v)\), where \(u,v\) now denote squares. The difference gives \(F_2+uF_3=0\), and

\[
h_3=F_1+2uF_2+u^2F_3=F_1+uF_2+u(F_2+uF_3)=F_1+uF_2=0 .
\]

Temperature appears only in \(F_1\). The first condition of each pair thus fixes a curve of states once and for all, and the second tells at which temperature each state is stationary.

Each family is a single curve. For \(M_C\), \(F_2=0\) gives one \(e_2\) for each \(e_1\), and \(0<e_2<e_1^2/4\) selects one interval of \(e_1\), running from a T state to an O state. For the other family, \(F_2+uF_3=0\) reads

\[
Jv^2+[D+(4J+4K+L)u]v+[B+(2D+N)u+(4J+2K+2L)u^2]=0 .
\]

The first two coefficients are negative, so there is one positive \(v\) if the last bracket is positive and none otherwise.

To judge stability, use

\[
\frac{\partial^2f}{\partial P_i\partial P_j}=2\delta_{ij}h_i+4P_iP_j\frac{\partial h_i}{\partial x_j}.
\]

If \(x_1=x_2=u\ne0\), then \(h_1=0\), and the curvature along \((1,-1,0)/\sqrt2\) is \(4u(\partial h_1/\partial x_1-\partial h_2/\partial x_1)\). Differentiating \(h_1-h_2\) at \(x_1=x_2\) turns this into

\[
-4u(F_2+F_3x_3).
\]

On the monoclinic curve \(F_2=-uF_3\), so the curvature is \(-4uF_3(v-u)\). Because \(F_3>0\), \(M_A\), which has \(v>u\), is never a minimum. For \(M_B\) and \(M_C\) the evidence is numerical: at 200 interior points on each curve the Hessian has a negative eigenvalue. The sampled \(M_C\) saddles span −33.7 to 35.6 °C, and those of the joint \(M_A\)/\(M_B\) curve −125.9 to −10.2 °C.

**The remaining phases.** C has curvature \(2a_1\) and is a minimum above 115 °C. The others have one unknown each, with energies

\[
\begin{aligned}
f_T&=a_1s+a_{11}s^2+a_{111}s^3+a_{1111}s^4,\\
f_O&=2a_1q+(2a_{11}+a_{12})q^2+2(a_{111}+a_{112})q^3+(2a_{1111}+2a_{1112}+a_{1122})q^4,\\
f_R&=3a_1r+3(a_{11}+a_{12})r^2+(3a_{111}+6a_{112}+a_{123})r^3\\
&\quad+3(a_{1111}+2a_{1112}+a_{1122}+a_{1123})r^4,
\end{aligned}
\]

where \(s,q,r\) are the squares of the nonzero components. Setting the derivative to zero gives a cubic, and the second derivative must be positive. Stability against turning the polarization adds these conditions:

- T: \(h_3=0\) means \(F_1=0\), so the transverse curvature is \(2h_1=2sF_2\), and \(F_2>0\) is required.
- O: \(h_2=0\) means \(F_1=-qF_2\), so \(2h_1=2q(F_2+qF_3)\) must be positive. Within the plane, \(-4qF_2>0\) requires \(F_2<0\).
- R: \(-4r(F_2+rF_3)>0\) requires \(F_2+rF_3<0\).

At 20 temperatures from −150 to 135 °C, 15 K apart, the multistart minima were tested against this census. They agree in number, label and energy.

## One temperature by hand

At 25 °C the stable phase is T with \(P_3=26.0\) µC/cm², so \(s=0.0676\) C²/m⁴. The four terms of \(a_1+2a_{11}s+3a_{111}s^2+4a_{1111}s^3\) are \(-3.71\), \(-2.84\), \(1.77\) and \(4.77\), times \(10^7\); they cancel to rounding.

The transverse curvature needs \(F_2=B+Ds+Js^2=(12.17-3.94-5.91)\times10^8=2.32\times10^8\), so \(2sF_2=3.14\times10^7\) J m/C². A small field \(E\) displaces \(P\) by \(E\) divided by the curvature, and the relative permittivity is

\[
\varepsilon_a=1+\frac{1}{\varepsilon_0\,(3.14\times10^7)}\approx3600 .
\]

Along the polar axis the curvature is \(4s(2a_{11}+6a_{111}s+12a_{1111}s^2)=6.0\times10^8\) J m/C², giving \(\varepsilon_c\approx189\). For equal small displacements, turning the polarization costs about a twentieth of what stretching it costs. The saddle at −90 °C has its negative curvature in these transverse directions, so a check along the polar axis alone would have missed it.

## Boundaries without a fine grid

Reading boundaries from the labels gives them only to 15 K. A better way follows each minimum in temperature. Along a branch \(\mathbf P(T)\),

\[
\frac{df}{dT}=\frac{\partial f}{\partial T}+\nabla f\cdot\frac{d\mathbf P}{dT}=a_0|\mathbf P|^2,
\]

since the gradient is zero. Newton's iteration for equal energies of phases \(a\) and \(b\) is therefore

\[
T\leftarrow T-\frac{f_a-f_b}{a_0(|\mathbf P_a|^2-|\mathbf P_b|^2)} .
\]

It is safest to begin where both minima exist. For C–T that is the case at 120 °C but not at 135 °C, where the T minimum has gone.

The C–T boundary can be found directly. Equal energy requires \(a_1+a_{11}s+a_{111}s^2+a_{1111}s^3=0\). Subtracting this from the stationarity condition and dividing by \(s\) leaves \(a_{11}+2a_{111}s+3a_{1111}s^2=0\), so

\[
s=\frac{-a_{111}+\sqrt{a_{111}^2-3a_{11}a_{1111}}}{3a_{1111}}=0.0328\ \text{C}^2/\text{m}^4 .
\]

Equal energy then gives \(a_1=4.12\times10^6\) J m/C², which is 10.0 K above \(T_0\).

The entropy density is \(-\partial f/\partial T=-a_0|\mathbf P|^2\) apart from a part common to all phases, so the latent heat is \(Ta_0\Delta|\mathbf P|^2\), with \(T\) in kelvin.

| Boundary | °C | K | \(\lvert\mathbf P\rvert\) on cooling, µC/cm² | Latent heat, J/cm³ |
|---|---|---|---|---|
| C–T | 125.0 | 398.2 | 0 → 18.1 | 5.4 |
| T–O | 8.0 | 281.2 | 26.6 → 30.8 | 2.8 |
| O–R | −71.0 | 202.2 | 34.5 → 36.9 | 1.4 |

For C–T the arithmetic is \(398.2\times4.124\times10^5\times0.0328=5.4\times10^6\) J/m³. All three transitions are first order in this model.

## Where each phase ceases to be a minimum

The stability conditions, taken as equalities, give the limits of metastability:

\[
\begin{aligned}
\text{T, lower:}\quad&B+Ds+Js^2=0,\\
\text{O, upper:}\quad&B+2Dq+(4J+2K)q^2=0,\\
\text{O, lower:}\quad&B+(2D+N)q+(4J+2K+2L)q^2=0,\\
\text{R, upper:}\quad&B+(3D+N)r+(9J+6K+3L)r^2=0 .
\end{aligned}
\]

The stationarity cubic then supplies the temperature. The upper limit of T comes instead from \(d^2f_T/ds^2=0\), where its minimum merges with a saddle. The results are:

- T is a minimum from −34.0 to 128.9 °C.
- O is a minimum from −127.9 to 36.0 °C.
- R is a minimum below −20.4 °C, down to the lowest temperature mapped.

Between −34.0 and −20.4 °C all three polar phases are minima, and the map at −30 °C indeed finds O stable with R and T metastable. Which of the three a single descent returns depends on where it starts, and a state with a small basin is easily missed.

These limits are not predicted widths of hysteresis. At the T–O boundary the \(M_C\) saddle lies 0.085 J/cm³ above the two phases. That barrier equals \(k_BT=3.9\times10^{-21}\) J for a volume of \(4.6\times10^{-26}\) m³, a cube of edge 3.6 nm. For a cube of edge 15 nm the barrier is already about 74 \(k_BT\), so a region of that size or larger is very unlikely to turn uniformly by thermal agitation. It can transform by nucleation and wall motion, which a uniform energy does not contain.

## The model beside a real crystal

Bulk BaTiO3 has its transitions at roughly 120–130 °C, near 5 °C and near −90 °C, and a room-temperature polarization of about 26 µC/cm². The coefficients were fitted to bulk data, and the three boundaries of the model fall within 0.04 K of 125, 8 and −71 °C, which suggests that these were the fitting targets; none of the three is an independent prediction. The lowest lies about 20 K above the rough value quoted here, but measured values of these first-order transitions differ between crystals and between heating and cooling, so the gap is not a clean measure of the model's error. Real capacitors break the assumption of perfect screening. If a fraction \(\eta\) of the polarization charge on the faces is uncompensated, the energy gains \(\eta P_3^2/(2\varepsilon_0)\), and for polarization normal to the faces the C–T boundary drops by \(\eta/(2\varepsilon_0a_0)\). This is 1.4 K for \(\eta=10^{-5}\). Polarization parallel to the faces carries no such cost, so in this model a crystal free to choose its direction would still polarize at 125 °C.

Other influences are comparable. Raising \(a_{12}\) by 1 % with the rest fixed moves T–O by −1.8 K and O–R by −3.0 K, the largest shifts from any single coefficient beyond \(a_1\). The tenths of a degree quoted above therefore describe this set of coefficients, not a real crystal. A tension of 2 MPa along [001], with rough electrostriction coefficients \(Q_{11}=0.10\) and \(Q_{12}=-0.04\) m⁴/C², lowers T–O by 0.8 K when T is polarized along [001] and O along [011]; for other pairs of orientations the shift can differ, even in sign.

The linear law for \(a_1\) also fails in the cold, where quantum fluctuations make it level off. Replace \(T\) by \(\theta\coth(\theta/T)\) in kelvin, with a rough \(\theta=150\) K, and keep \(a_1=0\) at 115 °C and all other coefficients fixed. The O–R boundary then moves from 202 to 182 K. The same change moves T–O from 8 °C to about 0 °C. Only part of this is the levelling off: the substitution also lowers the slope of \(a_1\) at 115 °C by 5 %, and if \(a_0\) is raised to restore that slope, O–R moves only to 193 K and T–O to 6 °C. With \(\theta\) itself uncertain, the closeness of 182 K to the rough measured value is no explanation. The estimate does show that the lowest boundary shifts by 10 to 20 K with the law assumed for \(a_1\). The full table of phases is in the numerical output.

## Computed results

```
a1 slope = 4.124e+05 J m/(C^2 K), zero of a1 at T0 = 115 C
a11=-2.097e+08, a12=7.974e+08 J m^5/C^4
a111=1.294e+09, a112=-1.950e+09, a123=-2.500e+09 J m^9/C^6
a1111=3.863e+10, a1112=2.529e+10, a1122=1.637e+10, a1123=1.367e+10 J m^13/C^8
T(C) phase P1 P2 P3 (uC/cm2) f(MJ/m3) softest(1e8 Jm/C2) metastable
 -150 R  23.28  23.28  23.28 -11.1461  2.2229 none
 -135 R  22.96  22.96  22.96 -10.1542  1.9373 none
 -120 R  22.61  22.61  22.61  -9.1906  1.6566 O
 -105 R  22.25  22.25  22.25  -8.2567  1.3817 O
  -90 R  21.85  21.85  21.85  -7.3542  1.1134 O
  -75 R  21.43  21.43  21.43  -6.4850  0.8530 O
  -60 O   0.00  24.12  24.12  -5.7243  0.2864 R
  -45 O   0.00  23.69  23.69  -5.0170  0.3425 R
  -30 O   0.00  23.21  23.21  -4.3363  0.3951 R,T
  -15 O   0.00  22.69  22.69  -3.6843  0.4434 T
    0 O   0.00  22.11  22.11  -3.0632  0.4863 T
   15 T   0.00   0.00  26.34  -2.5434  0.2632 O
   30 T   0.00   0.00  25.82  -2.1225  0.3385 O
   45 T   0.00   0.00  25.23  -1.7193  0.4101 none
   60 T   0.00   0.00  24.55  -1.3358  0.4769 none
   75 T   0.00   0.00  23.76  -0.9744  0.5371 none
   90 T   0.00   0.00  22.78  -0.6388  0.5874 none
  105 T   0.00   0.00  21.49  -0.3345  0.6206 none
  120 T   0.00   0.00  19.39  -0.0729  0.6128 C
  135 C   0.00   0.00   0.00   0.0000  0.1650 none
descents: 24 starts x 20 temperatures, kicks off saddles: 0
trap at -90 C: T, f=-5.8910 MJ/m3, softest=-0.3220 e8 Jm/C2; 1 kick(s) -> O, f=-7.2120
C-T boundary 125.00 C = 398.15 K; |P| 0.00 -> 18.11 uC/cm2; latent heat 5.388 J/cm3
T-O boundary 8.02 C = 281.17 K; |P| 26.57 -> 30.78 uC/cm2; latent heat 2.796 J/cm3
O-R boundary -70.97 C = 202.18 K; |P| 34.53 -> 36.90 uC/cm2; latent heat 1.410 J/cm3
T phase: lower stability limit -33.98 C
O phase: upper stability limit 36.00 C
O phase: lower stability limit -127.93 C
R phase: upper stability limit -20.37 C
T phase: upper stability limit 128.85 C; C phase: lower limit 115.00 C
triclinic point would need |P|^2 = -0.0656 C^2/m^4 (negative: none)
MC stationary points: -33.7 to 35.6 C, all saddles (softest -0.3148 to -3.6e-03 e8 Jm/C2)
MA/MB stationary points: -125.9 to -10.2 C, all saddles (softest -0.5475 to -4.1e-03 e8 Jm/C2)
25 C: phase T, P = 26.00 uC/cm2, eps_a = 3601, eps_c = 189 (relative)
+1% in one coefficient: largest T-O shift -1.80 K, from a12
+1% in one coefficient: largest O-R shift -3.01 K, from a12
tension 2 MPa on [001], rough Q11=0.10 Q12=-0.04 m4/C2: T-O shift -0.84 K
unscreened charge fraction 1e-05: C-T shift -1.37 K for P normal to the faces
quantum saturation, rough theta=150 K: O-R moves from 202.2 to 181.8 K
T-O barrier at the boundary 0.0846 J/cm3; equals kT for a cube of edge 3.58 nm
```
